# Electron temperature and density in a global nitrogen-discharge model: verification in Python

```python
"""Global model of a nitrogen discharge between two floating plane walls.
Result under test: the electron temperature T (eV) follows from
    k_iz(T) / u_B(T) = kappa / n_gas,
without the power; the mean density then follows from the power balance.
k_iz: ionisation rate coefficient, u_B = sqrt(e T / M): Bohm speed,
kappa: inverse length fixed by half gap and ion momentum-loss length,
K = kappa * half gap, s = half gap / momentum-loss length.
Energies are in eV, all other quantities in SI units unless labelled.
Cross sections are simple shapes with rough typical sizes for nitrogen.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.special import gamma

e, m = sc.e, sc.m_e
M_ATOM = 14.007 * sc.atomic_mass
M = 2 * M_ATOM

# chamber
PRESSURE_MTORR, GAS_K, POWER = 10.0, 500.0, 500.0
HALF_GAP, RADIUS = 0.05, 0.25
VOLUME = np.pi * RADIUS**2 * 2 * HALF_GAP
SIGMA_ION_GAS = 1e-18            # ion momentum loss, m2

# electron collisions: sizes in m2, energies in eV
I_MOL, SLOPE_MOL = 15.6, 6.5e-22   # ionisation: slope * (E - I)
I_ATOM, SLOPE_ATOM = 14.5, 6.0e-22
VIB_LOW, VIB_HIGH, VIB_SIZE, VIB_LOSS = 1.8, 3.5, 3e-20, 0.6
EXC_TH, EXC_SIZE = 8.0, 8e-21
DIS_TH, DIS_SIZE = 12.0, 5e-21
ELASTIC_SIZE = 1e-19


def bisect(func, low, high, tol):
    """Root and number of halvings; func must change sign."""
    f_low = func(low)
    assert f_low * func(high) < 0
    steps = 0
    while high - low > tol:
        mid = 0.5 * (low + high)
        f_mid = func(mid)
        if f_low * f_mid > 0:
            low, f_low = mid, f_mid
        else:
            high = mid
        steps += 1
    return 0.5 * (low + high), steps


def mean_speed(T):
    return np.sqrt(8 * e * T / (np.pi * m))


def bohm(T, mass=M):
    return np.sqrt(e * T / mass)


def step_average(threshold, T):
    return (1 + threshold / T) * np.exp(-threshold / T)


def k_ion(T, threshold=I_MOL, slope=SLOPE_MOL):
    return slope * mean_speed(T) * (threshold + 2*T) * np.exp(-threshold / T)


def k_vib(T):
    return VIB_SIZE * mean_speed(T) * (step_average(VIB_LOW, T)
                                       - step_average(VIB_HIGH, T))


def k_exc(T):
    return EXC_SIZE * mean_speed(T) * step_average(EXC_TH, T)


def k_dis(T):
    return DIS_SIZE * mean_speed(T) * step_average(DIS_TH, T)


def elastic_loss(T):
    return 4 * m / M * ELASTIC_SIZE * mean_speed(T) * T


def loss_coefficient(T):
    """Energy lost in collisions per electron and per molecule, eV m3/s."""
    return (I_MOL * k_ion(T) + VIB_LOSS * k_vib(T) + EXC_TH * k_exc(T)
            + DIS_TH * k_dis(T) + elastic_loss(T))


def balance_ratio(T):
    """k_iz / u_B for molecules, with the square root of T cancelled."""
    return (np.sqrt(8 * M / (np.pi * m)) * SLOPE_MOL
            * (I_MOL + 2 * T) * np.exp(-I_MOL / T))


def slab_length(K, s):
    return quad(lambda w: (1 - w*w) / (K * (1 + w*w) + s * w**3),
                0, 1, limit=300, epsabs=1e-11, epsrel=1e-10)[0]


def slab_eigenvalue(s):
    high = 0.6                    # just above the collisionless value
    low = high / 2
    while slab_length(low, s) < 1:
        low /= 2
    return bisect(lambda K: slab_length(K, s) - 1, low, high, 1e-11)[0]


def temperature(target):
    """Solve balance_ratio(T) = target inside a guaranteed bracket."""
    a = np.sqrt(8 * M / (np.pi * m)) * SLOPE_MOL / target
    assert a * I_MOL > 1
    high = I_MOL / np.log(a * I_MOL)
    low = I_MOL / np.log(a * (I_MOL + 2 * high))
    root, steps = bisect(lambda T: balance_ratio(T) - target,
                         low, high, 1e-10)
    return root, low, high, steps


def discharge(pressure_mtorr, gas_K):
    n_gas = pressure_mtorr * 1e-3 * sc.torr / (sc.k * gas_K)
    s = HALF_GAP * n_gas * SIGMA_ION_GAS
    K = slab_eigenvalue(s)
    return n_gas, s, K, temperature(K / HALF_GAP / n_gas)


def presheath_factor(K, s):
    """Density-weighted mean of ln(n / n_edge)."""
    w = np.linspace(0, 1, 20001)
    slope = w * (2*K + s*w) / (K * (1 + w*w) + s * w**3)
    log_n = -cumulative_trapezoid(slope, w, initial=0)
    return trapezoid(np.exp(log_n - log_n[-1]) * w * slope, w)


n_gas, s, K, (T, T_low, T_high, steps) = discharge(PRESSURE_MTORR, GAS_K)
kappa = K / HALF_GAP
psi = presheath_factor(K, s)
sheath = 0.5 * np.log(M / (2 * np.pi * m))      # in units of T
WALL = 2 + psi + sheath                         # in units of T


def density(power, T, inverse_length=kappa):
    per_electron = (n_gas * loss_coefficient(T)
                    + inverse_length * bohm(T) * WALL * T)
    return power / (VOLUME * e * per_electron)


n_mean = density(POWER, T)

# --- test: slab eigenvalue from the unreduced fluid equations -------------


def fluid(x, y):
    n, w, _, _ = y
    matrix = np.array([[w, n], [1 + w*w, 2*n*w]])
    dn, dw = np.linalg.solve(matrix, np.array([K * n, -s * n * w*w]))
    return [dn, dw, n, n * np.log(n)]


def near_edge(x, y):
    return y[1] - 0.999


near_edge.terminal = True
profile = solve_ivp(fluid, (0, 1.5), [1.0, 0.0, 0.0, 0.0], events=near_edge,
                    rtol=1e-9, atol=1e-11)
assert profile.status == 1
x_edge = profile.t[-1]
n_edge, _, n_sum, nlogn_sum = profile.y[:, -1]
assert abs(x_edge - 1) < 1e-5
# stopping at w = 0.999 leaves an error of about 0.001 in the edge density
assert abs(n_edge * x_edge / n_sum / K - 1) < 2e-3
assert abs(nlogn_sum / n_sum - np.log(n_edge) - psi) < 2e-3
assert abs(slab_eigenvalue(0.0) - (np.pi / 2 - 1)) < 1e-8
collisional = (2 * np.pi / (3 * np.sqrt(3)))**1.5
assert abs(slab_eigenvalue(1e6) * 1e3 / collisional - 1) < 0.01

# --- test: rate coefficients from the energy distribution -----------------
X = np.linspace(0, 40, 200001)


def averaged(sigma, T, q=1):
    """Mean of sigma*speed for sqrt(E) exp(-(E/scale)^q), mean energy 3T/2."""
    scale = 1.5 * T * gamma(1.5 / q) / gamma(2.5 / q)
    E = scale * X
    weight = np.sqrt(X) * np.exp(-X**q) * q / gamma(1.5 / q)
    return trapezoid(sigma(E) * np.sqrt(2 * e * E / m) * weight, X)


def s_ion(E):
    return SLOPE_MOL * np.maximum(E - I_MOL, 0)


def s_vib(E):
    return VIB_SIZE * ((E > VIB_LOW) & (E < VIB_HIGH))


def s_exc(E):
    return EXC_SIZE * (E > EXC_TH)


def s_dis(E):
    return DIS_SIZE * (E > DIS_TH)


def s_elastic_loss(E):
    return 2 * m / M * E * ELASTIC_SIZE


def s_loss(E):
    return (I_MOL * s_ion(E) + VIB_LOSS * s_vib(E) + EXC_TH * s_exc(E)
            + DIS_TH * s_dis(E) + s_elastic_loss(E))


for T_test in (1.5, T, 6.0):
    for sigma, formula in ((s_ion, k_ion), (s_vib, k_vib), (s_exc, k_exc),
                           (s_dis, k_dis), (s_elastic_loss, elastic_loss)):
        # sharp steps on a finite energy grid limit the accuracy
        assert abs(averaged(sigma, T_test) / formula(T_test) - 1) < 1e-3
    ratio = averaged(s_ion, T_test) / bohm(T_test)
    assert abs(ratio / balance_ratio(T_test) - 1) < 1e-3

# --- test: floating sheath and electron energy at the wall ----------------
v0 = np.sqrt(2 * sheath)


def flux_density(v):
    return v * np.exp(-v*v / 2) / np.sqrt(2 * np.pi)


electron_flux = quad(flux_density, v0, v0 + 12, epsabs=1e-14)[0]
normal_energy = quad(lambda v: (v*v/2 - sheath) * flux_density(v),
                     v0, v0 + 12, epsabs=1e-14)[0] / electron_flux
assert abs(electron_flux / np.sqrt(m / M) - 1) < 1e-6
assert abs(normal_energy + 1 - 2) < 1e-6   # two transverse halves add 1

# --- test: bracket and sensitivity ----------------------------------------
assert T_low < T < T_high
sensitivity = I_MOL / T + 2 * T / (I_MOL + 2 * T)
target = kappa / n_gas
numeric = 0.02 / np.log(temperature(target * np.exp(0.01))[0]
                        / temperature(target * np.exp(-0.01))[0])
assert abs(numeric / sensitivity - 1) < 1e-3

# --- test: time evolution to the steady state at several powers -----------


def evolve(power, recombination=0.0, T_start=2.0):
    def rhs(t, y):
        n, Te = np.exp(y)
        wall_rate = kappa * bohm(Te)
        growth = n_gas * k_ion(Te) - wall_rate - recombination * n
        heating = (power / (VOLUME * e * n) - n_gas * loss_coefficient(Te)
                   - wall_rate * WALL * Te - 1.5 * recombination * n * Te)
        return [growth, heating / (1.5 * Te) - growth]
    run = solve_ivp(rhs, (0, 0.02), np.log([1e16, T_start]), method="Radau",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return np.exp(run.y[:, -1])


POWERS = (250.0, 500.0, 1000.0)
evolved = [evolve(P, T_start=t0) for P, t0 in zip(POWERS, (2.0, 4.0, 3.0))]
for P, (n_end, T_end) in zip(POWERS, evolved):
    assert abs(T_end / T - 1) < 1e-5
    assert abs(n_end / density(P, T) - 1) < 1e-4
    assert abs(n_end / P / (evolved[0][0] / POWERS[0]) - 1) < 1e-4

# control: a loss that grows with density must break the independence
K_REC = 4e-14
with_rec = [evolve(P, K_REC) for P in POWERS]
assert with_rec[2][1] - with_rec[0][1] > 0.005
rec_share = K_REC * with_rec[1][0] / (kappa * bohm(T))
assert abs((with_rec[1][1] / T - 1) / (rec_share / sensitivity) - 1) < 0.1

# --- molecules and atoms together -----------------------------------------


def mixed_temperature(x):
    def excess(Te):
        atom = k_ion(Te, I_ATOM, SLOPE_ATOM) / bohm(Te, M_ATOM)
        return (1 - x) * balance_ratio(Te) + x * atom - target
    return bisect(excess, 1.0, 10.0, 1e-10)[0]


T_half = mixed_temperature(0.5)
make_mol = 0.5 * n_gas * k_ion(T_half)
make_atom = 0.5 * n_gas * k_ion(T_half, I_ATOM, SLOPE_ATOM)
lose_mol = kappa * bohm(T_half)
lose_atom = kappa * bohm(T_half, M_ATOM)
growth_rates = np.linalg.eigvals(np.array(
    [[make_mol - lose_mol, make_mol], [make_atom, make_atom - lose_atom]]))
assert abs(np.max(growth_rates.real)) < 1e-6 * lose_mol

WALL_RECOMB = 0.05
v_atom = np.sqrt(8 * sc.k * GAS_K / (np.pi * M_ATOM))
fractions = []
for P in POWERS:
    r = 8 * HALF_GAP * k_dis(T) * density(P, T) / (WALL_RECOMB * v_atom)
    fractions.append(r / (1 + r))

# --- sizes of other neglected effects -------------------------------------
side_kappa = kappa * (1 + 2 * HALF_GAP / RADIUS)
T_side = temperature(side_kappa / n_gas)[0]
n_side = density(POWER, T_side, side_kappa)

# Druyvesteyn shape: T is two thirds of the mean energy
q = 2
screen = 2 * (1.5 * gamma(1.5/q) / gamma(2.5/q)) * gamma(1.5/q) / gamma(0.5/q)
T_dru = bisect(lambda t: n_gas * averaged(s_ion, t, q)
               - kappa * bohm(screen * t), 1.0, 20.0, 1e-6)[0]
n_dru = POWER / (VOLUME * e * (n_gas * averaged(s_loss, T_dru, q)
                 + kappa * bohm(screen * T_dru) * WALL * T_dru))

S_MAX = 2.5e-20
E_PEAK = I_MOL + S_MAX / SLOPE_MOL


def s_falling(E):
    return np.where(E < E_PEAK, s_ion(E),
                    S_MAX * E_PEAK / np.maximum(E, E_PEAK))


def falling_excess(t):
    return averaged(s_falling, t) / bohm(t) - target


T_fall = bisect(falling_excess, 1.0, 20.0, 1e-6)[0]
T_spurious = bisect(falling_excess, 100.0, 1e6, 1.0)[0]
assert falling_excess(0.9 * T_spurious) > 0 > falling_excess(1.1 * T_spurious)

META_FRACTION, META_ENERGY = 0.01, 6.2
T_meta = bisect(lambda t: (1 - META_FRACTION) * balance_ratio(t)
                + META_FRACTION * k_ion(t, I_MOL - META_ENERGY) / bohm(t)
                - target, 1.0, 10.0, 1e-9)[0]
T_hot_gas = discharge(PRESSURE_MTORR, GAS_K + 200)[3][0]
debye = np.sqrt(sc.epsilon_0 * T / (n_mean * e))

# --- output ---------------------------------------------------------------
print(f"pressure {PRESSURE_MTORR:.0f} mTorr, gas {GAS_K:.0f} K, "
      f"power {POWER:.0f} W")
print(f"gap {2e3*HALF_GAP:.0f} mm, radius {1e3*RADIUS:.0f} mm, "
      f"volume {VOLUME:.5f} m3")
print(f"ion-gas cross section {SIGMA_ION_GAS:.1e} m2")
print(f"ionisation: threshold {I_MOL} eV, slope {SLOPE_MOL:.1e} m2/eV")
print(f"vibration: {VIB_LOW}-{VIB_HIGH} eV, {VIB_SIZE:.0e} m2, "
      f"loss {VIB_LOSS} eV")
print(f"excitation: {EXC_TH} eV, {EXC_SIZE:.0e} m2")
print(f"dissociation: {DIS_TH} eV, {DIS_SIZE:.0e} m2")
print(f"elastic cross section {ELASTIC_SIZE:.0e} m2")
print(f"gas density {n_gas:.4e} m^-3")
print(f"ion momentum-loss length {1e3*HALF_GAP/s:.3f} mm, s = {s:.3f}")
print(f"K = edge/mean density = {K:.5f}, kappa = {kappa:.4f} m^-1")
print(f"collisionless K {slab_eigenvalue(0.0):.5f}, "
      f"collisional estimate {collisional/np.sqrt(s):.5f}")
print(f"target kappa/n_gas {target:.4e} m2")
print(f"bracket {T_low:.4f} to {T_high:.4f} eV, {steps} halvings")
print(f"electron temperature {T:.5f} eV = {T*e/sc.k:.0f} K")
print(f"sensitivity dlnF/dlnT {sensitivity:.4f}")
print(f"ionisation rate coefficient {k_ion(T):.4e} m3/s")
print(f"Bohm speed {bohm(T):.1f} m/s, "
      f"ionisation frequency {n_gas*k_ion(T):.4e} s^-1")
print("energy per ion pair, eV:")
print(f"  vibration {VIB_LOSS*k_vib(T)/k_ion(T):.2f}, "
      f"excitation {EXC_TH*k_exc(T)/k_ion(T):.2f}")
print(f"  dissociation {DIS_TH*k_dis(T)/k_ion(T):.2f}, "
      f"ionisation {I_MOL:.2f}, elastic {elastic_loss(T)/k_ion(T):.2f}")
print(f"  collisions in all {loss_coefficient(T)/k_ion(T):.2f}")
print(f"  wall: electrons {2*T:.2f}, presheath {psi*T:.2f}, "
      f"sheath {sheath*T:.2f}")
print(f"  total {loss_coefficient(T)/k_ion(T)+WALL*T:.2f}")
print(f"presheath factor psi {psi:.4f}, sheath factor {sheath:.4f}")
print(f"mean density {n_mean:.4e} m^-3 = {n_mean*1e-6:.4e} cm^-3")
print(f"ion flux to wafer {K*n_mean*bohm(T):.4e} m^-2 s^-1")
print("time evolution, no root finding:")
for P, (n_end, T_end) in zip(POWERS, evolved):
    print(f"  {P:.0f} W: T {T_end:.5f} eV, density {n_end:.4e} m^-3")
print(f"with recombination {K_REC:.0e} m3/s (rough):")
for P, (n_end, T_end) in zip(POWERS, with_rec):
    print(f"  {P:.0f} W: T {T_end:.5f} eV, density {n_end:.4e} m^-3")
print(f"atoms, single pass from the density and T of undissociated gas, wall recombination probability {WALL_RECOMB} (rough):")
for P, x in zip(POWERS, fractions):
    print(f"  {P:.0f} W: atom fraction {x:.4f}, "
          f"T {mixed_temperature(x):.5f} eV")
print(f"  all atoms: T {mixed_temperature(1.0):.4f} eV; atom threshold "
      f"{I_ATOM} eV, slope {SLOPE_ATOM:.0e} m2/eV")
print("pressure scan at the same gas temperature:")
for p in (5.0, 10.0, 20.0, 40.0):
    _, _, K_p, found = discharge(p, GAS_K)
    print(f"  {p:.0f} mTorr: K {K_p:.4f}, T {found[0]:.4f} eV")
print(f"side wall added: T {T_side:.4f} eV, density {n_side:.3e} m^-3")
print(f"Druyvesteyn: T {T_dru:.4f} eV, density {n_dru:.3e} m^-3")
print(f"falling cross section: peak {S_MAX:.1e} m2 at {E_PEAK:.1f} eV")
print(f"  T {T_fall:.4f} eV, spurious root {T_spurious/1e3:.1f} keV")
print(f"metastables {100*META_FRACTION:.0f} % at {META_ENERGY} eV: "
      f"T {T_meta:.4f} eV")
print(f"gas at {GAS_K+200:.0f} K, same pressure: T {T_hot_gas:.4f} eV")
print(f"Debye length at mean density {1e3*debye:.4f} mm")
print("all good")
```

It prints:

```
pressure 10 mTorr, gas 500 K, power 500 W
gap 100 mm, radius 250 mm, volume 0.01963 m3
ion-gas cross section 1.0e-18 m2
ionisation: threshold 15.6 eV, slope 6.5e-22 m2/eV
vibration: 1.8-3.5 eV, 3e-20 m2, loss 0.6 eV
excitation: 8.0 eV, 8e-21 m2
dissociation: 12.0 eV, 5e-21 m2
elastic cross section 1e-19 m2
gas density 1.9313e+20 m^-3
ion momentum-loss length 5.178 mm, s = 9.656
K = edge/mean density = 0.32712, kappa = 6.5424 m^-1
collisionless K 0.57080, collisional estimate 0.42789
target kappa/n_gas 3.3876e-20 m2
bracket 3.0969 to 3.3322 eV, 32 halvings
electron temperature 3.10937 eV = 36083 K
sensitivity dlnF/dlnT 5.3021
ionisation rate coefficient 1.1086e-16 m3/s
Bohm speed 3272.5 m/s, ionisation frequency 2.1410e+04 s^-1
energy per ion pair, eV:
  vibration 37.43, excitation 185.77
  dissociation 65.43, ionisation 15.60, elastic 0.26
  collisions in all 304.49
  wall: electrons 6.22, presheath 3.54, sheath 14.00
  total 328.24
presheath factor psi 1.1376, sheath factor 4.5015
mean density 2.2616e+16 m^-3 = 2.2616e+10 cm^-3
ion flux to wafer 2.4211e+19 m^-2 s^-1
time evolution, no root finding:
  250 W: T 3.10937 eV, density 1.1308e+16 m^-3
  500 W: T 3.10937 eV, density 2.2616e+16 m^-3
  1000 W: T 3.10937 eV, density 4.5232e+16 m^-3
with recombination 4e-14 m3/s (rough):
  250 W: T 3.12154 eV, density 1.1201e+16 m^-3
  500 W: T 3.13329 eV, density 2.2199e+16 m^-3
  1000 W: T 3.15566 eV, density 4.3639e+16 m^-3
atoms, single pass from the density and T of undissociated gas, wall recombination probability 0.05 (rough):
  250 W: atom fraction 0.0592, T 3.11347 eV
  500 W: atom fraction 0.1117, T 3.11717 eV
  1000 W: atom fraction 0.2010, T 3.12357 eV
  all atoms: T 3.1893 eV; atom threshold 14.5 eV, slope 6e-22 m2/eV
pressure scan at the same gas temperature:
  5 mTorr: K 0.3975, T 3.7282 eV
  10 mTorr: K 0.3271, T 3.1094 eV
  20 mTorr: K 0.2568, T 2.6403 eV
  40 mTorr: K 0.1942, T 2.2788 eV
side wall added: T 3.3194 eV, density 1.889e+16 m^-3
Druyvesteyn: T 4.6616 eV, density 1.097e+16 m^-3
falling cross section: peak 2.5e-20 m2 at 54.1 eV
  T 3.1094 eV, spurious root 14.3 keV
metastables 1 % at 6.2 eV: T 3.0847 eV
gas at 700 K, same pressure: T 3.3877 eV
Debye length at mean density 0.0872 mm
all good
```
